Size and scaling of a simple crystal's high-temperature lattice conductivity

**Question.** A pure, electrically insulating crystal has one atom per primitive cell. Near and above its Debye temperature, its phonons are scattered mainly by one another. How large is its thermal conductivity, and how does it change with atomic mass, atomic spacing, stiffness, anharmonicity and temperature?

**Answer.** The conductivity follows from three quantities: the heat stored per mode, the speed at which it travels, and the time before anharmonicity scatters it. The first two are harmonic properties. The third can be estimated from thermal strain, and a three-phonon calculation then shows which parts of the estimate can be relied on.

**Conventions**

The algebra uses units in which ħ = k_B = 1, so temperature T is measured as an energy. Numbers are in eV and Å, and atomic masses are in u. Let M be the atomic mass and δ³ the volume per atom. The Debye energy θ is fixed by the mean-square phonon frequency. A Debye spectrum has a density of modes proportional to ω² up to θ, so

⟨ω²⟩ = ∫₀^θ ω⁴ dω / ∫₀^θ ω² dω = 3θ²/5.

The Grüneisen parameter is γ = −d ln θ/d ln V, where V is the volume. A Debye sphere must hold one wavevector per atom:

(4π/3)q_D³/(2π)³ = 1/δ³, so q_D = (6π²)^{1/3}/δ.

With one sound speed v for all branches,

v = θ/q_D = θδ/(6π²)^{1/3}.

**How strongly thermal motion disturbs a phonon**

Consider the longitudinal branch, with N wavevectors for N atoms. Write its displacement field as N^{−1/2} Σ_q Q_q e_q exp(iq·x), where e_q is the unit vector along q. For T well above the mode frequencies, equipartition gives

⟨|Q_q|²⟩ = T/(Mω²) = T/(Mv²q²).

The divergence multiplies each amplitude by iq. The factor q² then cancels:

⟨(div u)²⟩ = (1/N) Σ_q q² T/(Mv²q²) = T/(Mv²).

Assume that every mode shares the Grüneisen parameter γ defined above for θ. A slow, uniform dilation then shifts a frequency by δω = −γω div u. Apply this to the fluctuating strain met by the travelling phonon, and let t_c be the time integral of that strain's normalized correlation function. At times much longer than t_c, the mean-square accumulated phase is 2⟨δω²⟩t_c t. For Gaussian fluctuations the mean amplitude decays as exp(−⟨δω²⟩t_c t). Taking t_c = 1/θ and using this decay rate as the scattering rate gives

1/τ ≈ γ²ω²T/(Mv²θ).

This step is heuristic. The strain is neither slow nor uniform for most phonons, and loss of phase is not the same as loss of heat current. To see how much depends on the frequency law, keep the rate at ω = θ and allow another power s < 3:

1/τ = [γ²Tθ/(Mv²)] (ω/θ)^s.

**The conductivity**

The three branches contain 3·4πq² dq/(2π)³ modes per unit volume. With q = ω/v, their density is g(ω) = 3ω²/(2π²v³). Each mode has heat capacity 1 in the classical limit, and the isotropic average of one squared velocity component is v²/3. Hence

κ = (1/3) ∫₀^θ g(ω)v²τ(ω) dω

= [M v θ^{s−1}/(2π²γ²T)] ∫₀^θ ω^{2−s} dω

= M v θ²/[2π²(3−s)γ²T].

Inserting v gives

κ = c M δ θ³/(γ²T),

c = 1/[2π²(6π²)^{1/3}(3−s)].

The coefficient is 0.0130 for s = 2 and 0.0065 for s = 1. The uncertain frequency law therefore changes the coefficient, but not the powers of the material parameters.

The factor M must be read with care. At fixed θ, a heavier atom raises κ. At fixed bond stiffness, however, θ varies as M^{−1/2}, so κ varies as M·M^{−3/2} = M^{−1/2}. Replacing atoms by heavier ones on equally stiff bonds then lowers the conductivity. At fixed mass, doubling the stiffness raises κ by 2^{3/2}, or about 2.8.

**A model crystal**

Take an fcc crystal with nearest-neighbour central bonds of length r = 3 Å and stiffness k = 2 eV/Å². Let M = 50 u, γ = 2 and T = 0.05 eV (580 K). These are model values. The volume per atom is r³/√2, so δ = r/2^{1/6} = 2.673 Å.

If n is a unit vector along a bond R, the dynamical matrix is (k/M) Σ n n 4 sin²(q·R/2), summed over six bonds per atom. The average of sin² over wavevectors is 1/2. The average trace is therefore 12k/M, or 4k/M per branch. Setting 3θ²/5 = 4k/M gives

θ² = 20k/(3M).

With ħ = 1, a mass of 1 u equals 239.2 eV⁻¹ Å⁻². Thus M = 1.196 × 10⁴ eV⁻¹ Å⁻² and θ = 0.0334 eV (387 K). The temperature is about 1.5θ. The remaining inputs to the estimate are

q_D = 1.458 Å⁻¹,

v = 0.0334/1.458 = 0.0229 eV Å,

Mv² = 6.27 eV.

The mean-square dilation is 0.05/6.27 = 0.0080, so its root is 0.089. Bond energies give a second measure of thermal strain. Each atom has mean harmonic potential energy 3T/2, shared by six equivalent bonds. Thus 6·(k/2)⟨x²⟩ = 3T/2, and the mean-square stretch is ⟨x²⟩ = T/(2k). Its root is 0.112 Å, a linear strain of 0.037. Three times this strain is 0.112, comparable with the Debye dilation.

At ω = θ the estimated scattering rate is 4 × 0.0080 × 0.0334 = 0.00107 eV. The common factor in the conductivity is

Mδθ³/(γ²T) = 5.95 eV/Å.

For s = 2, κ = 0.0130 × 5.95 = 0.077 eV/Å. Restoring k_B and ħ makes 1 eV/Å equal to 209.8 W/(m K), so this is about 16 W/(m K). For s = 1 it is about 8 W/(m K).

**Why the powers survive a microscopic treatment**

Let φ₃ be the third derivative of the bond energy at its minimum, and let d be the relative displacement of the two atoms. To second order, the bond stretches by

x = n·d + [d² − (n·d)²]/(2r).

The third-order part of kx²/2 + φ₃x³/6 is

φ₃(n·d)³/6 + k(n·d)[d² − (n·d)²]/(2r).

Write this as T_abc d_a d_b d_c/6. The symmetric tensor is

T_abc = (φ₃ − 3k/r)n_a n_b n_c + (k/r)(n_aδ_bc + n_bδ_ac + n_cδ_ab),

where δ with two indices is the Kronecker symbol. Now expand the displacements in phonons:

u(l) = Σ (2NMω)^{−1/2} e A exp(iq·R_l), A = a_q + a†_{−q}.

The polarization vectors e can be chosen real because the dynamical matrix is real. Subtracting displacements across a bond produces exp(iq·R) − 1 = 2i sin(q·R/2) exp(iq·R/2). Summing over sites gives N and conserves wavevector up to a reciprocal-lattice vector. Choose the equivalent wavevectors so that q + q′ + q″ = 0, which makes the three half-phases cancel. The cubic energy becomes (1/6) Σ W A A′ A″, with

|W|² = N²·64G²/[(2NM)³ωω′ω″] = 8G²/(NM³ωω′ω″),

G = Σ_bonds T_abc e_a e′_b e″_c sin(q·R/2) sin(q′·R/2) sin(q″·R/2).

The six orderings of three different modes cancel the factor 1/6. The golden rule then gives 2π|W|² for each distinct process. Let n, n′ and n″ now denote occupations. For decay into two phonons, forward minus reverse events contribute

n(1+n′)(1+n″) − (1+n)n′n″.

Its derivative with respect to n is 1+n′+n″, the factor that relaxes an excess in that mode. For absorption of a second phonon, the same reasoning gives n′−n″. Summing decay over ordered pairs counts each pair twice, so its prefactor is π instead of 2π.

In the classical limit the leading occupation is T/ω. For decay, ω = ω′+ω″, and

1+n′+n″ → T(1/ω′ + 1/ω″) = Tω/(ω′ω″).

For absorption, ω″ = ω+ω′, and

n′−n″ → T(1/ω′ − 1/ω″) = Tω/(ω′ω″).

Both processes have the same factor, so

1/τ = [8πT/(NM³)] Σ [G²/(ω′²ω″²)] [δ(ω−ω′−ω″) + 2δ(ω+ω′−ω″)].

Here δ with a frequency argument is the Dirac delta function. Compare crystals that have the same structure, the same harmonic force constants in units of Mθ², and the same cubic force constants in units of γMθ²/δ. When γ itself changes, the last condition holds only approximately for the bond model, as examined below. Frequencies scale as θ, k as Mθ², and G as γk/δ. The delta function contributes 1/θ. Therefore

1/τ ∝ (T/M³)(γMθ²/δ)²/(θ⁴·θ) = γ²T/(Mδ²θ).

Group velocities scale as θδ and heat capacity per volume as δ⁻³. Multiplying heat capacity, squared velocity and lifetime gives

κ ∝ δ⁻³(θδ)²·Mδ²θ/(γ²T) = Mδθ³/(γ²T).

This argument needs neither a Debye spectrum nor a chosen power s. It also does not depend on treating each phonon's relaxation separately: the classical three-phonon collision operator is built from the same matrix elements and scales as a whole. Solving the coupled Boltzmann equation would change c, but not these powers.

**What the three-phonon sum gives**

For the model crystal, the rates were summed numerically with full Bose occupations and group velocities from the lattice dispersion. The mesh had 6³ wavevectors for the heat-carrying phonons and 12³ for their partners. Delta functions were replaced by Gaussians of standard deviation 0.07θ. The result is κ = 0.061 eV/Å, or about 13 W/(m K). A second calculation, with 7³ and 10³ wavevectors and width 0.05θ, gives a value 9% larger. That difference indicates the numerical sensitivity but does not bound the error.

This is a relaxation-time result: every collision is counted as resistive, including those that conserve total phonon wavevector. It is a reference for the estimate, not the full solution of the model.

On the first mesh, at T = 20θ, the coefficient is c = 0.0103, or 0.79 of the s = 2 estimate. The closeness does not confirm the assumed rate law. An unweighted straight-line fit of ln(1/τ) against ln ω over the mesh modes gives a power of 0.82, below both trial values. At T = 0.05 eV the mean calculated rate is 0.00036 eV. The s = 2 estimate, averaged over a Debye spectrum, gives (3/5) × 0.00107 = 0.00064 eV. The estimate thus scatters the average phonon too strongly, which lowers κ, but its steep power spares low-frequency phonons, which raises κ. These errors partly offset each other. The estimate also replaces the lattice group velocities by a single sound speed, and the effect of that replacement was not separated. The fit describes the sampled modes and does not establish a law as ω → 0.

**How good is the factor γ⁻²?**

For a linear expansion ε, the bond's second derivative becomes k + φ₃rε. The bond also acquires a transverse stiffness kε in each of two directions. The trace of its stiffness is k + (φ₃r + 2k)ε. Since θ² is proportional to this trace and d ln V = 3ε,

γ = −(φ₃r/k + 2)/6, so φ₃ = −(6γ+2)k/r.

The coefficient of n_a n_b n_c in the cubic tensor is therefore −(6γ+5)k/r, while the Kronecker terms keep the coefficient k/r. The whole tensor is not proportional to γ. Each scattering rate is a quadratic polynomial in γ, whose γ² term dominates when γ is large.

The size of the departure was computed at T = 20θ on a smaller mesh, with 4³ and 8³ wavevectors and width 0.10θ. Between γ = 1.5 and 3, κ falls as γ^{−1.73}: doubling γ reduces it by about 3.3 instead of 4. Between γ = 30 and 60, the power is −1.99. These large values serve to show the mathematical limit and are not meant as realistic crystals. For this bond model at ordinary γ, the squared Grüneisen parameter is a useful approximation, not a strict scaling law.

**Where the temperature law fails**

Quantum corrections are small near θ. On the first mesh, the product κT is 0.94 of its classical limit at θ/2, 0.98 at θ and 0.996 at 2θ. The deficit falls by roughly four when T doubles. This is expected: on the energy shell, both occupation factors equal

sinh(ω/2T)/[2 sinh(ω′/2T) sinh(ω″/2T)],

and the mode heat capacity is [(ω/2T)/sinh(ω/2T)]². Relative to their classical limits, both have corrections that begin at order (ω/T)². The value at θ/2 should not be extrapolated to low temperature, where treating wavevector-conserving collisions as resistive can misrepresent the heat current.

At high temperature, expansion and higher-order scattering matter. If c and γ stay fixed while the volume grows, δ ∝ V^{1/3} and θ ∝ V^{−γ} give

d ln κ = (1/3 − 3γ) d ln V

at fixed T. Under these assumptions and for γ = 2, a 1% volume increase would lower κ by between 5% and 6%. In a real crystal c and γ also change with volume, so this is only a guide. The model calculations above hold the bonds at their minimum-energy length. They therefore leave out thermal expansion, which can already matter at the example temperature. First-order scattering by the quartic energy involves two thermal occupation factors and therefore has a rate proportional to T². Adding it to the three-phonon rate makes κ fall faster than 1/T.

The phonon picture also requires weak scattering. Here the mean calculated rate is 0.011θ, so a typical phonon oscillates many times before scattering. The s = 2 estimate gives a path of v/(1/τ) = 0.0229/0.00107, or about 21 Å, at ω = θ. This is eight atomic spacings. It uses the single Debye speed; lattice modes near the top of the spectrum can travel more slowly and have shorter paths. Extrapolated as 1/T, the estimated path would reach one spacing at about 0.4 eV. This is a formal limit, not a prediction for a solid at that temperature. The harmonic estimate of the rms bond strain would then be 0.037√8, or about 0.1, large enough to put the cubic expansion itself in doubt, and the crystal may have melted well before.

Boundaries, defects and electronic heat conduction are absent throughout. With several atoms per cell, one might try replacing M by the mean atomic mass. The derivation above does not establish that replacement, because optical branches add scattering channels and change the reduced spectrum. Across different crystal structures, c itself can change, so the formula gives a scale for κ and not a structure-independent prediction.
